# Why rotation-equivariant models give zero polarization for perfect cubic hafnia: a program that tests the result

```python
"""Result under test: a deterministic, rotation-equivariant map from a crystal
to one vector gives zero for perfect cubic fluorite, for any weights and for
either sign of the energy curvature along a polar distortion.

Symbols: a = cubic cell edge (nm); s = uniform oxygen shift and q = antiparallel
oxygen shift, both vectors in units of U0 (nm). Reduced energy per 12-atom cell:
E = K s^2 + B s^4 - M q^2 + N q^4 - G sum_i s_i^2 q_i^2 + J sum_{i<j} q_i^2 q_j^2.
The material parameters are rough round values for a hafnia-like cell.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(7)
A_CELL, U0 = 0.51, 0.02                  # nm
Z_HF, Z_O = 5.0, -2.5                    # effective charges, units of e
K_IND, K_DIR = 0.6, -0.6                 # eV per cell: stable / unstable polar mode
B, M, N, G, J = 0.9, 1.8, 2.1, 2.4, 2.0  # eV per cell
VOLUME = A_CELL**3
TO_UC = const.e * 1e20                   # e/nm^2 -> uC/cm2

# ---------- crystal ----------
FCC = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
O_INDEX = np.array(list(itertools.product([0, 1], repeat=3)))
KIND = np.array([0] * 4 + [1] * 8)       # 0 = Hf, 1 = O
CHARGE = np.where(KIND == 0, Z_HF, Z_O)
# sign of the antiparallel pattern: alternates over the two other directions
PATTERN = (-1.0) ** (O_INDEX.sum(1)[:, None] - O_INDEX)
ZERO = np.zeros(3)
Z_AXIS = np.array([0.0, 0.0, 1.0])


def crystal(s, q):
    oxygen = A_CELL * (0.25 + 0.5 * O_INDEX) + U0 * (s + PATTERN * q)
    return np.vstack([A_CELL * FCC, oxygen])


CUBIC = crystal(ZERO, ZERO)
TETRA = crystal(ZERO, Z_AXIS)
POLAR = crystal(Z_AXIS, Z_AXIS)


def polarization(positions):
    """Polarization change from the cubic reference, uC/cm2."""
    return CHARGE @ (positions - CUBIC) / VOLUME * TO_UC


# ---------- proper rotations found by matching atoms ----------
SIGNED = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        matrix = np.diag(signs)[:, perm].astype(float)
        if np.linalg.det(matrix) > 0:
            SIGNED.append(matrix)


def own_rotations(positions):
    found = []
    same_kind = KIND[:, None] == KIND[None, :]
    for rot in SIGNED:
        turned = positions @ rot.T
        for target in range(4):
            moved = turned + positions[target] - turned[0]
            diff = moved[:, None] - positions[None]
            diff -= A_CELL * np.round(diff / A_CELL)
            match = (np.linalg.norm(diff, axis=2) < 1e-7) & same_kind
            if match.any(axis=1).all():
                found.append(rot)
                break
    return np.array(found)


groups = [own_rotations(x) for x in (CUBIC, TETRA, POLAR)]
orders = [len(g) for g in groups]
fixed_dims = [int(np.linalg.matrix_rank(g.mean(0), tol=1e-9)) for g in groups]
assert orders == [24, 8, 4] and fixed_dims == [0, 0, 1]

# ---------- random nonlinear equivariant models ----------
SHIFTS = A_CELL * np.array(list(itertools.product([-1, 0, 1], repeat=3)))
CENTRES, WIDTH, CUTOFF = np.array([0.20, 0.27, 0.34, 0.41]), 0.05, 0.45  # nm


def model(positions, weights, shifts=SHIFTS, lab=0.0, kind=KIND):
    """Return (vector output, scalar energy); lab != 0 adds a fixed x axis."""
    pair_w, square_w = weights
    vec = (positions[None] - positions[:, None])[:, :, None] + shifts
    dist = np.linalg.norm(vec, axis=3)
    near = (dist > 1e-9) & (dist < CUTOFF)
    safe = np.where(near, dist, 1.0)
    smooth = np.where(near, (1 - (safe / CUTOFF) ** 2) ** 3, 0.0)
    basis = np.exp(-(safe[..., None] - CENTRES) ** 2 / (2 * WIDTH**2))
    coeff = pair_w[:, kind[:, None], kind[None, :]]
    radial = np.einsum('mijk,ijnk->mijn', coeff, basis * smooth[..., None])
    scalar = radial[0].sum(axis=(1, 2))
    radial = radial * (1 + lab * vec[..., 0] / safe)
    v1, v2 = np.einsum('mijn,ijnc->mic', radial[1:], vec)
    output = (np.sin(scalar)[:, None] * v1 + v2 + np.cross(v1, v2)).sum(0)
    return output, np.sin(scalar).sum() + square_w * (v1**2).sum()


N_MODELS, STEP = 40, 1e-3                # STEP in nm
disordered = CUBIC + 0.01 * rng.normal(size=CUBIC.shape)
order = np.r_[rng.permutation(4), 4 + rng.permutation(8)]
sizes = {name: [] for name in ('cubic', 'tetra', 'polar', 'lab')}
slopes, curvatures, anisotropies, equiv_errors = [], [], [], []
for trial in range(N_MODELS):
    weights = (rng.normal(size=(3, 2, 2, 4)), rng.normal())
    turn = Rotation.from_quat(rng.normal(size=4)).as_matrix()
    direct = model(disordered, weights)[0]
    rotated = model(disordered @ turn.T, weights, SHIFTS @ turn.T)[0]
    relabelled = model(disordered[order] + 0.123, weights)[0]
    equiv_errors.append(np.abs(rotated - turn @ direct).max())
    assert np.allclose(relabelled, direct, atol=1e-9)
    for name, x in (('cubic', CUBIC), ('tetra', TETRA), ('polar', POLAR)):
        sizes[name].append(np.linalg.norm(model(x, weights)[0]))
    sizes['lab'].append(np.linalg.norm(model(CUBIC, weights, lab=0.5)[0]))

    def shifted_energy(u):
        return model(crystal(np.asarray(u) / U0, ZERO), weights)[1]

    unit = STEP * np.eye(3)
    e0 = shifted_energy(ZERO)
    hess = np.zeros((3, 3))
    for i in range(3):
        up, down = shifted_energy(unit[i]), shifted_energy(-unit[i])
        slopes.append(abs(up - down) / (2 * STEP))
        hess[i, i] = (up + down - 2 * e0) / STEP**2
        for j in range(i):
            plus, minus = unit[i] + unit[j], unit[i] - unit[j]
            hess[i, j] = hess[j, i] = (
                shifted_energy(plus) + shifted_energy(-plus)
                - shifted_energy(minus) - shifted_energy(-minus)) / (4 * STEP**2)
    curvatures.append(np.trace(hess) / 3)
    anisotropies.append(np.abs(hess - curvatures[-1] * np.eye(3)).max())
curvatures = np.array(curvatures)
curv_scale = np.abs(curvatures).max()
assert max(equiv_errors) < 1e-9
assert max(sizes['cubic']) < 1e-10
assert max(sizes['tetra']) < 1e-10
# The allowed output is one signed component, so a random model may come close
# to zero by cancellation; it must still stand far above the rounding level.
for name in ('polar', 'lab'):
    smallest, middle = min(sizes[name]), np.median(sizes[name])
    assert smallest > 1e-7, (name, smallest)
    assert middle > 1e-2, (name, middle)
assert max(slopes) < 1e-8 and max(anisotropies) < 1e-6 * curv_scale
assert (curvatures > 0).any() and (curvatures < 0).any()

# ---------- reduced energy landscape ----------
DIPOLE = 8 * Z_O * U0                    # e nm per unit s


def energy(s, q, k):
    s2, q2 = (s**2).sum(-1), (q**2).sum(-1)
    pairs = (q2**2 - (q**4).sum(-1)) / 2
    return (k * s2 + B * s2**2 - M * q2 + N * q2**2
            - G * (s**2 * q**2).sum(-1) + J * pairs)


def gradient(s, q, k):
    s2 = (s**2).sum(-1, keepdims=True)
    q2 = (q**2).sum(-1, keepdims=True)
    return (2 * s * (k + 2 * B * s2 - G * q**2),
            2 * q * (-M + 2 * N * q2 - G * s**2 + J * (q2 - q**2)))


def relax(s, q, k, field=ZERO):
    """Steepest descent; field in V/nm."""
    s, q = np.array(s, float), np.array(q, float)
    for _ in range(8000):
        gs, gq = gradient(s, q, k)
        s, q = s - 0.02 * (gs - DIPOLE * field), q - 0.02 * gq
    return s, q


def hessian(s, q, k):
    point, h, rows = np.r_[s, q], 1e-5, []
    for d in h * np.eye(6):
        up, down = point + d, point - d
        rows.append((np.concatenate(gradient(up[:3], up[3:], k))
                     - np.concatenate(gradient(down[:3], down[3:], k))) / (2 * h))
    return np.array(rows)


probe = rng.normal(size=6)
numeric = [(energy((probe + d)[:3], (probe + d)[3:], K_IND)
            - energy((probe - d)[:3], (probe - d)[3:], K_IND)) / 2e-5
           for d in 1e-5 * np.eye(6)]
assert np.allclose(numeric, np.concatenate(gradient(probe[:3], probe[3:], K_IND)),
                   rtol=1e-6, atol=1e-6)

s_exact, q_exact = relax(ZERO, ZERO, K_IND)
s_tet, q_tet = relax(ZERO, 1e-6 * Z_AXIS, K_IND)
s_up, q_up = relax(1e-6 * Z_AXIS, 1e-6 * Z_AXIS, K_IND)
s_down, q_down = relax(-1e-6 * Z_AXIS, 1e-6 * Z_AXIS, K_IND)
s_direct, q_direct = relax(1e-6 * Z_AXIS, ZERO, K_DIR)
p_exact, p_tet, p_up, p_down, p_direct = [
    polarization(crystal(s, q)) for s, q in
    ((s_exact, q_exact), (s_tet, q_tet), (s_up, q_up),
     (s_down, q_down), (s_direct, q_direct))]
p_s = np.linalg.norm(p_up)
e_tet, e_well = energy(s_tet, q_tet, K_IND), energy(s_up, q_up, K_IND)
assert np.linalg.norm(p_exact) < 1e-9 and np.linalg.norm(p_tet) < 1e-9
assert np.allclose(p_up, -p_down, atol=1e-6) and p_s > 1
assert np.isclose(e_tet, -M**2 / (4 * N), atol=1e-9)
assert np.isclose(s_direct[2] ** 2, -K_DIR / (2 * B), atol=1e-9)
h_cubic = hessian(ZERO, ZERO, K_IND)
h_direct = hessian(ZERO, ZERO, K_DIR)
h_tet, h_well = hessian(s_tet, q_tet, K_IND), hessian(s_up, q_up, K_IND)
assert h_cubic[2, 2] > 0 > h_cubic[5, 5] and h_direct[2, 2] < 0
assert (np.linalg.eigvalsh(h_tet) < -1e-6).sum() == 1
assert np.linalg.eigvalsh(h_well).min() > 0

# ---------- random seeds, the set of wells, best single answer ----------
N_SEEDS = 200
s_end, q_end = relax(0.01 * rng.normal(size=(N_SEEDS, 3)),
                     0.01 * rng.normal(size=(N_SEEDS, 3)), K_IND)
assert np.allclose(s_end, np.round(s_end), atol=1e-6)
assert np.allclose(np.linalg.norm(s_end, axis=1), 1, atol=1e-6)
wells = np.unique(np.round(s_end).astype(int), axis=0)
well_p = wells * DIPOLE / VOLUME * TO_UC
sample_mean = np.linalg.norm((s_end * DIPOLE / VOLUME * TO_UC).mean(0))
best = minimize(lambda p: ((well_p - p) ** 2).sum(1).mean(), [10.0, 5.0, -3.0])
assert len(wells) == 6 and np.linalg.norm(best.x) < 1e-3
assert np.isclose(np.sqrt(best.fun), p_s, rtol=1e-6)

# ---------- an applied field is a further input ----------
FIELD = 1.0                              # MV/cm; 1 MV/cm = 0.1 V/nm
s_field, q_field = relax(ZERO, ZERO, K_IND, 0.1 * FIELD * Z_AXIS)
p_field = polarization(crystal(s_field, q_field))[2]
p_linear = DIPOLE**2 * 0.1 * FIELD / (2 * K_IND) / VOLUME * TO_UC
assert p_field > 0 and np.isclose(p_field, p_linear, rtol=0.01)

# ---------- multivalued polarization with formal ionic charges ----------
PRIM = A_CELL * FCC[1:]
diagonal = A_CELL * np.ones(3)
raw_fluorite = -2 * (0.25 + 0.75) * diagonal     # e nm, Hf4+ at the origin
raw_inp = -3 * 0.25 * diagonal                   # In3+ at the origin, P3-
class_fluorite = np.linalg.solve(PRIM.T, raw_fluorite)
class_inp = np.linalg.solve(PRIM.T, raw_inp)     # independent of the cell edge
assert np.allclose(class_fluorite, np.round(class_fluorite))
assert not np.allclose(class_inp, np.round(class_inp))
tetra_corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
corner_set = {tuple(c) for c in tetra_corners}
t_group = [r for r in SIGNED
           if {tuple(np.round(r @ c).astype(int)) for c in tetra_corners} == corner_set]
assert len(t_group) == 12
for rot in t_group:
    change = np.linalg.solve(PRIM.T, rot @ raw_inp - raw_inp)
    assert np.allclose(change, np.round(change))
raw_component = raw_fluorite[0] / (VOLUME / 4) * TO_UC

# ---------- sizes of neglected effects ----------
TEMP, ATTEMPT = 300.0, 1e13              # K, 1/s (rough)
EPS_BACK, BREAKDOWN, GRAIN = 25.0, 4.0, 5.0  # -, MV/cm (rough), nm
kt = const.k * TEMP / const.e
barrier = e_tet - e_well
hop_time = np.exp(barrier / kt) / ATTEMPT
m_o, m_hf = 8 * 16.0 * const.atomic_mass, 4 * 178.5 * const.atomic_mass
m_rel = m_o * m_hf / (m_o + m_hf)
inertia = np.array([m_rel] * 3 + [m_o] * 3) * (U0 * 1e-9) ** 2
root = np.sqrt(inertia)
omega2, modes = np.linalg.eigh(h_well * const.e / np.outer(root, root))
omega = np.sqrt(omega2)
spread = const.hbar / (2 * omega) / np.tanh(const.hbar * omega / (2 * const.k * TEMP))
rms_quantum = np.sqrt((modes[2] ** 2 * spread).sum() / inertia[2]) * p_s
rms_classical = np.sqrt(kt * np.linalg.inv(h_well)[2, 2]) * p_s
omega_barrier = np.sqrt(-h_tet[2, 2] * const.e / inertia[2])
t_cross = const.hbar * omega_barrier / (2 * np.pi * const.k)
depol = p_s * 0.01 / (const.epsilon_0 * EPS_BACK) * 1e-8
cells = GRAIN**3 / VOLUME
assert rms_quantum > rms_classical

# ---------- report ----------
print(f"Cell edge a: {A_CELL} nm; displacement unit: {U0} nm")
print(f"Effective charges Hf, O: {Z_HF}, {Z_O} e")
print(f"K indirect, K direct: {K_IND}, {K_DIR} eV per cell")
print(f"B, M, N, G, J: {B}, {M}, {N}, {G}, {J} eV per cell")
print(f"Proper rotations cubic, tetragonal, polar: {orders}")
print(f"Dimension of fixed vector space, same order: {fixed_dims}")
print(f"Random equivariant models: {N_MODELS}")
print(f"Largest equivariance error: {max(equiv_errors):.1e} (model units)")
print(f"Largest output, cubic: {max(sizes['cubic']):.1e} (model units)")
print(f"Largest output, tetragonal: {max(sizes['tetra']):.1e} (model units)")
for name, label in (('polar', 'polar'), ('lab', 'cubic with lab axis')):
    print(f"Smallest, median output, {label}: {min(sizes[name]):.1e}, "
          f"{np.median(sizes[name]):.2f} (model units)")
print(f"Largest energy slope at cubic: {max(slopes):.1e} (model units/nm)")
print(f"Models with positive, negative curvature: "
      f"{(curvatures > 0).sum()}, {(curvatures < 0).sum()}")
print(f"Largest curvature size: {curv_scale:.3g} (model units/nm^2)")
print(f"Largest departure from isotropy: {max(anisotropies):.1e} (model units/nm^2)")
print(f"Indirect case, cubic curvature along s, q: "
      f"{h_cubic[2, 2]:.2f}, {h_cubic[5, 5]:.2f} eV")
print(f"Direct case, cubic curvature along s: {h_direct[2, 2]:.2f} eV")
print(f"Tetragonal point, |q|: {abs(q_tet[2]):.3f}; curvature along s: {h_tet[2, 2]:.3f} eV")
print(f"Polar well, |s|, |q|: {abs(s_up[2]):.3f}, {abs(q_up[2]):.3f}")
print(f"Energy, tetragonal and polar, from cubic: {e_tet:.3f}, {e_well:.3f} eV per cell")
print(f"|P| relaxed from exact cubic: {np.linalg.norm(p_exact):.1f} uC/cm2")
print(f"|P| relaxed from nonpolar seed: {np.linalg.norm(p_tet):.1f} uC/cm2")
print(f"Pz from oxygen seeds +1e-6, -1e-6: {p_up[2]:.1f}, {p_down[2]:.1f} uC/cm2")
print(f"|P| direct case, polar seed only: {np.linalg.norm(p_direct):.1f} uC/cm2")
print(f"Random seeds: {N_SEEDS}; distinct polarization directions: {len(wells)}")
print(f"|Mean P| of the finite sample: {sample_mean:.2f} uC/cm2")
print(f"|Best single vector|, equal wells: {np.linalg.norm(best.x):.1f} uC/cm2")
print(f"Its rms error: {np.sqrt(best.fun):.1f} uC/cm2")
print(f"Pz of cubic start in {FIELD} MV/cm: {p_field:.2f} uC/cm2 (linear {p_linear:.2f})")
print(f"Fluorite formal class in lattice units: {np.round(class_fluorite, 3)}")
print(f"InP formal class in lattice units: {np.round(class_inp, 3)}")
print(f"Fluorite raw branch, each component: {raw_component:.0f} uC/cm2")
print(f"Thermal energy at {TEMP:.0f} K: {kt:.4f} eV")
print(f"Reversal barrier via tetragonal: {barrier:.3f} eV per cell = {barrier / kt:.1f} kT")
print(f"Single-cell hop time at rough attempt rate {ATTEMPT:.0e} 1/s: {hop_time * 1e9:.2f} ns")
print(f"Cells in a {GRAIN} nm cube: {cells:.0f}; coherent barrier: {cells * barrier:.0f} eV")
print(f"Harmonic estimate of rms spread of Pz in one cell, classical: {rms_classical:.1f} uC/cm2")
print(f"Same with zero-point motion: {rms_quantum:.1f} uC/cm2")
print(f"Tunnelling crossover temperature: {t_cross:.0f} K")
print(f"Unscreened depolarizing field if P stayed at its well value along the film normal, permittivity {EPS_BACK:.0f}: {depol:.1f} MV/cm")
print(f"Rough breakdown field: {BREAKDOWN} MV/cm; ratio: {depol / BREAKDOWN:.1f}")
print("OK")
```

It prints:

```
Cell edge a: 0.51 nm; displacement unit: 0.02 nm
Effective charges Hf, O: 5.0, -2.5 e
K indirect, K direct: 0.6, -0.6 eV per cell
B, M, N, G, J: 0.9, 1.8, 2.1, 2.4, 2.0 eV per cell
Proper rotations cubic, tetragonal, polar: [24, 8, 4]
Dimension of fixed vector space, same order: [0, 0, 1]
Random equivariant models: 40
Largest equivariance error: 1.9e-15 (model units)
Largest output, cubic: 1.2e-16 (model units)
Largest output, tetragonal: 7.0e-16 (model units)
Smallest, median output, polar: 9.5e-05, 0.34 (model units)
Smallest, median output, cubic with lab axis: 7.3e-03, 0.84 (model units)
Largest energy slope at cubic: 2.0e-12 (model units/nm)
Models with positive, negative curvature: 22, 18
Largest curvature size: 4e+03 (model units/nm^2)
Largest departure from isotropy: 4.7e-09 (model units/nm^2)
Indirect case, cubic curvature along s, q: 1.20, -3.60 eV
Direct case, cubic curvature along s: -1.20 eV
Tetragonal point, |q|: 0.655; curvature along s: -0.857 eV
Polar well, |s|, |q|: 1.000, 1.000
Energy, tetragonal and polar, from cubic: -0.386, -0.600 eV per cell
|P| relaxed from exact cubic: 0.0 uC/cm2
|P| relaxed from nonpolar seed: 0.0 uC/cm2
Pz from oxygen seeds +1e-6, -1e-6: -48.3, 48.3 uC/cm2
|P| direct case, polar seed only: 27.9 uC/cm2
Random seeds: 200; distinct polarization directions: 6
|Mean P| of the finite sample: 2.80 uC/cm2
|Best single vector|, equal wells: 0.0 uC/cm2
Its rms error: 48.3 uC/cm2
Pz of cubic start in 1.0 MV/cm: 1.61 uC/cm2 (linear 1.61)
Fluorite formal class in lattice units: [-2. -2. -2.]
InP formal class in lattice units: [-0.75 -0.75 -0.75]
Fluorite raw branch, each component: -493 uC/cm2
Thermal energy at 300 K: 0.0259 eV
Reversal barrier via tetragonal: 0.214 eV per cell = 8.3 kT
Single-cell hop time at rough attempt rate 1e+13 1/s: 0.40 ns
Cells in a 5.0 nm cube: 942; coherent barrier: 202 eV
Harmonic estimate of rms spread of Pz in one cell, classical: 5.9 uC/cm2
Same with zero-point motion: 6.5 uC/cm2
Tunnelling crossover temperature: 53 K
Unscreened depolarizing field if P stayed at its well value along the film normal, permittivity 25: 21.8 MV/cm
Rough breakdown field: 4.0 MV/cm; ratio: 5.5
OK
```
